# Why terminal methyl vibrations store heat but barely carry it

## The error in an interconnect heat budget

Suppose the conductivity of a methyl-terminated low-k film is estimated by multiplying its full heat capacity by the diffusivity of its network vibrations. In the simplified model worked below, this makes the conductivity 27 % too high, a figure that depends on how many methyl motions are really localized and on how much heat the network itself stores. The metal line above the film is then predicted to run too cool, and its electromigration lifetime comes out too long. The fault lies in letting every joule stored in a methyl vibration travel like a joule stored in the network.

It is tempting to answer that localized methyl modes cannot pass heat to distant modes of similar frequency. That is true under conditions. Distant methyl modes have an exponentially small heat-current coupling. Near ones are coupled appreciably, but the same coupling pushes their frequencies apart. Both facts are derived below. They apply to methyl modes that are localized. In the model below the modes are localized because their frequencies lie outside the network band and their local frequencies differ by much more than the coupling between methyls. Methyl motion inside the network band behaves differently.

## The heat current between two modes

Take a harmonic solid with one displacement $u_a$ per site, velocity $v_a=\dot u_a$, mass $m_a$, position $x_a$ along the heat flow, and springs $k_{ab}=k_{ba}$. The equation of motion is $m_a\dot v_a=-\sum_b k_{ab}(u_a-u_b)$. Give each site its kinetic energy and half of each bond energy:

$$h_a=\tfrac12 m_av_a^2+\tfrac14\sum_b k_{ab}(u_a-u_b)^2 .$$

Differentiating and inserting the equation of motion gives

$$\dot h_a=-\sum_b k_{ab}(u_a-u_b)v_a+\tfrac12\sum_b k_{ab}(u_a-u_b)(v_a-v_b)=-\sum_b j_{ab},$$

$$j_{ab}=\tfrac12k_{ab}(u_a-u_b)(v_a+v_b).$$

Since $j_{ab}=-j_{ba}$, this is the energy flow from $a$ to $b$. The energy dipole $\sum_a x_ah_a$ therefore changes at the rate $\sum_{a<b}(x_b-x_a)j_{ab}$. Now expand

$$(u_a-u_b)(v_a+v_b)=(u_av_a-u_bv_b)+(u_av_b-u_bv_a).$$

The first bracket is the time derivative of $\tfrac12(u_a^2-u_b^2)$. Its time integral stays bounded, so it gives no steady transport. In the second bracket, exchanging the labels of the last term turns the sum over pairs into a sum over all $a,b$:

$$\mathcal J=\tfrac12\sum_{ab}k_{ab}(x_b-x_a)u_av_b .$$

Let $D_{ab}=-k_{ab}/\sqrt{m_am_b}$ for $a\ne b$ be the mass-weighted force matrix, with real orthonormal modes $e_i$ and $De_i=\omega_i^2e_i$. Let $X$ be the diagonal matrix of positions. With $u_a=\sum_i e_i(a)q_i/\sqrt{m_a}$, the factor $k_{ab}(x_b-x_a)/\sqrt{m_am_b}$ equals $(x_a-x_b)D_{ab}=(XD-DX)_{ab}$. Hence $\mathcal J=\sum_{ij}A_{ij}q_i\dot q_j$, with

$$A_{ij}=\tfrac12e_i^T(XD-DX)e_j=\tfrac12(\omega_j^2-\omega_i^2)X_{ij},\qquad X_{ij}=e_i^TXe_j. \tag{1}$$

Open ends are assumed wherever $X$ appears, because position is not single-valued on a ring. Equation (1) says that two modes of equal frequency exchange no heat current unless $X_{ij}$ is large enough to offset the vanishing frequency difference. Extended modes can achieve this in a large sample. Localized modes cannot, as shown below.

## From coupling to conductivity

Because $A_{ij}=-A_{ji}$, the current is $\sum_{i<j}A_{ij}(q_i\dot q_j-q_j\dot q_i)$. Insert

$$q_i=\sqrt{\hbar/2\omega_i}\,(a_i+a_i^\dagger),\qquad \dot q_i=-i\sqrt{\hbar\omega_i/2}\,(a_i-a_i^\dagger).$$

The coefficient of $a_i^\dagger a_j$ is $-\tfrac{i\hbar}{2}A_{ij}(\sqrt{\omega_j/\omega_i}+\sqrt{\omega_i/\omega_j})$, which tends to $-i\hbar A_{ij}$ near resonance. Terms with two creation or two annihilation operators oscillate at $\omega_i+\omega_j$ and give no steady current. What remains is

$$\mathcal J=-i\hbar\sum_{i<j}A_{ij}(a_i^\dagger a_j-a_j^\dagger a_i).$$

The Kubo formula for volume $V$ and $\beta=1/k_BT$ is

$$\kappa=\frac1{VT}\int_0^\infty\!dt\int_0^\beta\!d\lambda\,\langle\mathcal J(-i\hbar\lambda)\mathcal J(t)\rangle .$$

With the occupation $n_i=1/(e^{\beta\hbar\omega_i}-1)$, the $\lambda$ integral for $a_i^\dagger a_j$ paired with its conjugate is

$$n_i(n_j+1)\frac{e^{\beta\hbar(\omega_i-\omega_j)}-1}{\hbar(\omega_i-\omega_j)}=\frac{n_j-n_i}{\hbar(\omega_i-\omega_j)}\;\to\;-\frac{\partial n}{\partial(\hbar\omega)} ,$$

where $e^{\beta\hbar\omega_i}n_i=n_i+1$ and $e^{-\beta\hbar\omega_j}(n_j+1)=n_j$ were used. The derivative equals $n(n+1)/k_BT$ in size. The heat capacity of a mode is $C=\hbar\omega\,\partial n/\partial T=(\hbar\omega)^2n(n+1)/k_BT^2$, so the limit is $CT/(\hbar\omega)^2$. The two conjugate orderings together give $2\cos[(\omega_i-\omega_j)t]$, whose time integral is $2\pi\delta(\omega_i-\omega_j)$. Collecting factors, and replacing twice the sum over pairs by the sum over all $i\neq j$,

$$\kappa=\frac1V\sum_iC_iD_i,\qquad D_i=\frac{\pi}{\omega_i^2}\sum_{j\ne i}A_{ij}^2\,\delta(\omega_i-\omega_j). \tag{2}$$

The resonant weight was tested by summing over the many-body states of two modes with frequencies 1 and 1.002 at $k_BT/\hbar=0.8$ in the same units. The ratio of the sum to the formula was 1.000002.

Storage and transport are thus separate factors. $C_i$ depends on frequency and temperature alone, while $D_i$ depends on the shapes of the modes. One qualification matters: a strictly harmonic localized mode would never exchange heat with its surroundings. Weak anharmonicity must bring it to the local temperature before $C_i$ counts as storage.

## A finite spread forces the diffusivity to zero

In a finite sample the frequencies are discrete, so replace the delta function by a box of height $1/2\eta$ for $|\omega_j-\omega_i|<\eta$. Inside the box, (1) gives

$$|A_{ij}|=\tfrac12|\omega_j-\omega_i|(\omega_j+\omega_i)|X_{ij}|\le\eta\,\omega_i\left(1+\frac{\eta}{2\omega_i}\right)|X_{ij}| .$$

Completeness of the modes fixes the sum of all position couplings:

$$\sum_{j\ne i}X_{ij}^2=(X^2)_{ii}-X_{ii}^2=\ell_i^2 ,$$

which is the position variance of mode $i$. Inserting both results in (2),

$$D_i(\eta)\le\frac{\pi}{2}\,\eta\,\ell_i^2\left(1+\frac{\eta}{2\omega_i}\right)^2. \tag{3}$$

Let the sample grow first and then let $\eta\to0$. If $\ell_i$ stays finite, $D_i=0$. No assumption about the shape of the mode's tail is needed. For an extended mode $\ell_i$ grows with the sample, so the bound does not force zero.

## Why neither distant nor near partners help

Consider two local oscillators a distance $R$ apart along the flow, with squared frequencies $s_1,s_2$ and off-diagonal element $-t$ in $D$. The matrix $XD-DX$ is then antisymmetric with elements $\pm Rt$. A rotation to the true modes leaves a two-by-two antisymmetric matrix unchanged apart from sign, so

$$|A_{12}|=\tfrac12R|t|,\qquad |\omega_2^2-\omega_1^2|=\sqrt{(s_1-s_2)^2+4t^2}\ge2|t| .$$

A pair with strong current coupling therefore has a wide frequency gap. A pair with a narrow gap has small $t$ and weak current coupling, even if tuning makes both modes share both sites.

For methyls joined through the network, $t$ falls exponentially with distance when their frequency lies above the network band. In a uniform chain of masses $m$, springs $k$ and spacing $a$, the equation $m\omega^2u_n=k(2u_n-u_{n-1}-u_{n+1})$ has the decaying solution $u_n=(-1)^ne^{-nqa}$, provided

$$\frac{m\omega^2}{k}=2+2\cosh qa .$$

With the parameters given next, $qa=4.475$. Chains carrying two equal methyls two and four sites apart were diagonalized, and the fall of $|A|/R$ gave the same 4.475. Each extra site reduces the coupling by $e^{-4.475}\approx0.011$.

Decay of the coupling does not by itself localize the modes. Equal methyls on a regular network would form a narrow band of extended modes, however small $t$ is. In the model below, local frequencies that differ by much more than the coupling prevent this.

## A methyl-terminated network in numbers

The model has 720 network sites of 52 u on a cubic lattice with spacing 0.40 nm, 20 sites long and 6 by 6 across. Network springs average 20 N/m and vary by up to ±50 %. Half of the sites carry a 15 u methyl on a 0.19 nm bond in a random direction, with a spring of 400 N/m varying by up to ±10 %. These are rough values meant to represent a methyl-terminated organosilicate glass. The network band ends at 276 cm⁻¹, and the 360 methyl modes lie between 730 and 807 cm⁻¹.

Doubling the sample from 10 to 20 sites raises the mean spread of the network modes from 1.08 to 2.10 nm. The mean methyl spread stays near 0.07 nm. After 20 ps, energy released in methyl bonds lies an rms 0.14 nm from the host site along the flow, a distance that includes the offset of the methyl itself. Energy released on bare network sites lies an rms 2.1 nm from its starting site. The latter is limited by the sample.

For methyl modes within 8 cm⁻¹ of each other, the rms of $|A_{ij}|/\omega_i$ is 25 m/s for separations up to 0.7 nm, 1.5 m/s between 0.7 and 1.5 nm, and 0.013 m/s beyond. This is the distant part of the explanation. The near part shows when the frequency window is narrowed, here on a closed ring to avoid end effects:

| $\eta$ (cm⁻¹) | middle half of network modes (mm²/s) | methyl modes (mm²/s) |
|---|---|---|
| 8 | 0.95 | 0.0017 |
| 4 | 0.98 | 0.0015 |
| 2 | 0.97 | 0.0004 |
| 1 | 0.90 | 0.0001 |

The network value hardly changes, while the methyl value collapses. The entries belong to one random sample. In other random samples, and in one 8 by 8 across, the network column lies between 0.76 and 0.98 mm²/s, and the methyl value lies between 0.0008 and 0.0016 at 4 cm⁻¹ and between 0.00004 and 0.00013 at 1 cm⁻¹, with the same trend. Two equal methyls on neighbouring sites of the uniform chain have a half splitting of 0.99 cm⁻¹, so their modes are about 2 cm⁻¹ apart, and detuning the methyls only widens the gap. The collapse sets in at that scale, as level repulsion predicts. Bound (3) was tested on every mode of nonzero frequency in the open sample at $\eta=1$ and 8 cm⁻¹, and it held throughout.

Two controls separate the causes.

- **Equal methyl springs.** With the network disorder unchanged, the rms methyl spread rises from 0.085 to 1.25 nm. At $\eta=1$ cm⁻¹ the diffusivity is 0.011 mm²/s, computed in the open sample, against 0.00013 mm²/s for the unequal methyls on the ring. That is still about 80 times below the network value on the ring (about 65 times if the equal methyls are also placed on the ring), because the coupling remains weak. These modes are not shown to be extended. Their spread grows more slowly than the sample, 0.81, 1.25 and 1.45 nm for 10, 20 and 30 sites, and their diffusivity still halves when $\eta$ is narrowed from 2 to 0.25 cm⁻¹. Network disorder and the random placement of the methyls remain in this control. Weak coupling makes the methyl modes slow. The spread of methyl frequencies, which confines the modes far more tightly and leaves them fewer resonant partners, then removes most of what is left.
- **Methyl frequency inside the band.** With the mean methyl spring lowered to 30 N/m, the 360 modes richest in methyl motion have a diffusivity of 0.62 mm²/s at $\eta=4$ cm⁻¹, about 400 times that of the stiff methyls. A terminal position alone does not stop heat.

## Storage, conduction and line temperature

The heat capacity of a mode is

$$\frac{C}{k_B}=\left(\frac{y/2}{\sinh(y/2)}\right)^2,\qquad y=\frac{\hbar\omega}{k_BT} .$$

For the mean methyl mode at 770 cm⁻¹ and 378 K, a typical use temperature, $y=2.93$ and $C=0.51\,k_B$. Stiff methyl modes thus store about half the classical amount. Their share of the model's heat capacity is 16 % at 300 K, 21 % at 378 K and 29 % at 673 K.

Three independent copies of the scalar model are used for the three directions of motion. This makes a methyl's two sideways motions as stiff as its Si–C stretch, a simplification discussed under the limits below. At 378 K the network then holds 0.621 J/(cm³ K) and conducts 1.55 W/(m K) at $\eta=4$ cm⁻¹. The methyl modes hold 0.165 J/(cm³ K) and conduct 0.00024 W/(m K) at $\eta=4$ cm⁻¹. In this sample they provide 21 % of the storage and 0.016 % of the conduction. The second figure varies with the sample and the frequency window, but it stays far below the first.

The network total is illustrative, not converged. In samples of this size it grows from about 1.0 W/(m K) at $\eta=8$ cm⁻¹ to between 2.5 and 3 W/(m K) at 1 cm⁻¹, mostly because of the longest acoustic waves. The temperatures below use the value at 4 cm⁻¹, which lies between 1.42 and 1.55 W/(m K) across other random samples and a wider cross-section.

Now place a line 100 nm thick, with resistivity 4 µΩ cm, above 200 nm of this film and pass 5 MA/cm² through it. With heat flowing straight down, the flux is $J^2\rho\,t_{\rm line}=(5\times10^{10})^2(4\times10^{-8})(10^{-7})=10^7$ W/m², and

$$\Delta T=\frac{10^7\times2\times10^{-7}}{1.55}=1.29\ \mathrm K .$$

Giving methyl heat the mean network diffusivity multiplies $\kappa$ by $1+0.165/0.621=1.27$ and lowers the predicted rise to 1.02 K. At fixed current density, Black's equation makes the lifetime proportional to $\exp(E_a/k_BT)$. With $E_a=0.9$ eV, the error overstates the lifetime by 2 %.

Transients are different, because there the stored heat does count. The time scale $d^2C/\kappa$ of the film is 16 ns with network heat alone and 20 ns with methyl heat included, if methyl and network exchange energy much faster than this.

## What the model leaves out

Anharmonic damping lets a localized mode couple to partners that are not resonant. To size this, each delta function was replaced by a Lorentzian of half-width 10 cm⁻¹, an assumed rough value. With the resonant weight of (2), the methyl conductivity rises to 0.0005 W/(m K). This is 0.03 % of the undamped network value, or about 0.08 % of the 0.64 W/(m K) that the network gives on the ring under the same damping. About half of it comes from network modes hundreds of cm⁻¹ away, where neither the Lorentzian tail nor the resonant weight is reliable. If these pairs keep the weight $(n_j-n_i)/\hbar(\omega_i-\omega_j)$ and the full current coefficient for unequal frequencies, they give about 0.008 W/(m K), roughly 1 % of the damped network value. The damped share is therefore known only to lie far below the 21 % share of storage. This treats damping of the harmonic current only. Heat currents carried by the anharmonic forces themselves are not included.

Methyl groups may also touch. A contact spring $k_c$ between two of them would add a frequency coupling $k_c/2m\omega$, about 0.7 cm⁻¹ for 1 N/m, if the methyl carried the whole mode. It carries about 77 % of the mode's weight and the host carries the rest, so the coupling is about 0.57 cm⁻¹. That is comparable to the coupling through the network, but under 1 % of the methyl frequency range.

The largest gap between model and material is the band structure. A real organosilicate network vibrates up to roughly 1200 cm⁻¹, with bands near 800 cm⁻¹ that can overlap methyl rocking and Si–C stretching. Methyl torsions lie lower still, among network modes. So may much of the sideways motion of the whole methyl group, because bending a bond usually takes less force than stretching it, whereas the model puts this motion near 770 cm⁻¹. If only the Si–C stretch is counted as localized, it holds a third of the 0.165 J/(cm³ K), and the sideways methyl heat joins the conducting part. The 27 % error then falls to about 7.5 %. Localized rocking modes would add to that. So would the three C–H bending modes of each methyl, which the model omits. They lie near 1300 to 1450 cm⁻¹, above the network bands, and together hold about 0.4 $k_B$ at 378 K, nearly as much as the Si–C stretch. If overlap gave all the methyl heat in this example the in-band diffusivity, it would conduct $0.165\times0.62\approx0.10$ W/(m K), about 7 % of the network value instead of 0.016 %. The C–H stretches near 2900 cm⁻¹ lie far above the network but hold only about 0.002 $k_B$ each at 378 K.

The model network also stores too little heat. Each 52 u mass stands for one SiO$_{1.5}$ unit, which has 7.5 vibrations on average, while the model counts only 3. If the missing 4.5 hold about half a $k_B$ each, like a mode near 770 cm⁻¹, the network's heat capacity per unit rises from 2.9 to about 5.1 $k_B$. The 27 % error then becomes about 15 %, and the 7.5 % error about 4.5 %, before any C–H bending modes are added. With a methyl on only half of the silicon atoms the average unit is nearer SiO$_{1.75}$, with 8.25 vibrations, which lowers both figures slightly further.

The model's 1.55 W/(m K) is also several times the few tenths of a W/(m K) typical of such films. The model has no pores, its network is simplified, and a sample 20 sites long represents long acoustic waves poorly. At 0.4 W/(m K), with the same heat shares, the line would warm by 5 K and the lifetime error would be near 8 %. Sideways heat spreading and heating by neighbouring lines change the temperature rise further.

## What to do about it

For steady line temperatures, use a measured conductivity. If it must be estimated from vibrations, sum $C_iD_i$ mode by mode, or leave out the heat capacity of modes shown to be localized. Do not discard a mode merely because it involves methyl: first compare its frequency with the network bands, and check whether its spread grows with the size of the simulated sample.

For pulsed currents, keep the full heat capacity, provided methyl and network exchange energy much faster than the film heats up. The same holds when a transient measurement yields a thermal diffusivity $\alpha$. If methyl and network equilibrate within the measurement time, $\alpha=\kappa/C_{\rm total}$, so the conductivity is $\alpha$ times the full heat capacity. Using the network part alone would underestimate $\kappa$ by 21 % in this example.

For materials design, localized terminal groups add storage without adding a useful parallel path, so a higher conductivity has to come from the network. The calculation holds the network fixed while the methyl springs are changed. It therefore does not predict how conductivity varies with methyl content, which also alters the number of network bonds. A group that bridges two network sites is a different case and needs its own calculation. The main computed values are in the numerical output below.

## Calculated quantities

```
Sample: 720 network sites, 360 methyls, spacing 0.4 nm
Masses network, methyl: 52.0, 15.0 u; Si-C bond 0.19 nm
Springs network, methyl, in-band: 20.0, 400.0, 30.0 N/m
Half-spread: network springs 50 %, methyl springs 10 %
Top of network band: 276.4 cm^-1
Methyl modes from 730.2 to 806.6, mean 770.1 cm^-1
Kubo weight, state sum / formula: 1.000002
Chain decay constant per site, formula: 4.475
Chain decay constant per site, diagonalization: 4.475
Chain decay length: 0.0894 nm
Neighbour coupling through network (half splitting): 0.988 cm^-1
Rms |A|/w of similar methyl modes, 0-0.7 nm: 25.4 m/s
Rms |A|/w of similar methyl modes, 0.7-1.5 nm: 1.49 m/s
Rms |A|/w of similar methyl modes, beyond 1.5 nm: 0.0131 m/s
Mean spread, 10 sites long: network 1.078, methyl 0.0745 nm
Mean spread, 20 sites long: network 2.095, methyl 0.0708 nm
Rms methyl spread: 0.0846 nm
Rms methyl spread, equal methyl springs: 1.25 nm
Rms energy travel after 20 ps: methyl 0.142, network 2.124 nm
Diffusivity, window 8 cm^-1: mid-network 0.948, methyl 0.00167 mm^2/s
Diffusivity, window 4 cm^-1: mid-network 0.98, methyl 0.00147 mm^2/s
Diffusivity, window 2 cm^-1: mid-network 0.972, methyl 0.000383 mm^2/s
Diffusivity, window 1 cm^-1: mid-network 0.903, methyl 0.000131 mm^2/s
Methyl diffusivity, equal springs, window 1 cm^-1: 0.0114 mm^2/s
Methyl-rich diffusivity, in band, window 4 cm^-1: 0.617 mm^2/s
Methyl share of heat capacity at 300 K: 16 %
Methyl share of heat capacity at 378 K: 21 %
Methyl share of heat capacity at 673 K: 28.9 %
Heat capacity of mean methyl mode at 378 K: 0.511 k_B
Heat capacity, network modes, 378 K: 0.621 J/(cm^3 K)
Heat capacity, methyl modes, 378 K: 0.165 J/(cm^3 K)
Conductivity, network modes, 378 K: 1.55 W/(m K)
Conductivity, methyl modes, window 4 cm^-1: 0.000243 W/(m K)
Methyl share of conductivity: 0.0157 %
Assumed damping half-width of a mode pair: 10 cm^-1
Methyl diffusivity with damping: 0.00281 mm^2/s
Methyl conductivity with damping: 0.000465 W/(m K)
Damped methyl / network conductivity: 0.03 %
Coupling by a 1 N/m methyl contact: 0.735 cm^-1
Contact coupling / methyl frequency range: 0.00962
Line: 5 MA/cm^2, 4 uOhm cm, 100 nm thick; film 200 nm; activation 0.9 eV
Line temperature rise: 1.29 K
Rise if methyl heat had network diffusivity: 1.02 K
Lifetime overestimate from that error: 1.99 %
Film time d^2 C/kappa, network heat only: 16 ns
Film time d^2 C/kappa, with methyl heat: 20.3 ns
```
